# Energy velocity, group velocity and the slowness surface

## Statement

Let a plane elastic wave of unit wave normal $\mathbf n$, unit polarisation $\mathbf e$ and phase velocity $v$ travel in a homogeneous lossless crystal of density $\rho$ and elastic constants $C_{ijkl}$. Let its branch be non-degenerate at $\mathbf n$. Then:

1. The time-averaged energy flux divided by the time-averaged energy density is the group velocity,
$$V_i=\frac{C_{ijkl}\,e_j e_k n_l}{\rho v}=\frac{\partial\omega}{\partial q_i}. \tag{1}$$

2. $\mathbf V$ is normal to the slowness surface at the point $\mathbf s=\mathbf n/v$, and
$$\mathbf V\cdot\mathbf n=v. \tag{2}$$

3. If $\mathbf n$ lies in a mirror plane of the elastic constants and has polar angle $\theta$ in it, $\mathbf V$ lies in that plane too. With $\psi$ the angle from $\mathbf n$ to $\mathbf V$, counted positive towards increasing $\theta$,
$$V^2=v^2+\left(\frac{dv}{d\theta}\right)^2,\qquad \tan\psi=\frac1v\frac{dv}{d\theta}. \tag{3}$$

4. The wave surface, which is the set of all end points of $\mathbf V$, is the polar reciprocal of the slowness surface wherever it has a tangent plane given by the derivatives of $\mathbf V$.

5. Energy released at the origin reaches the point $\mathbf R=t\mathbf V$ at the time $t=\mathbf s\cdot\mathbf R$, and this is a stationary value of $\mathbf s\cdot\mathbf R$ on the slowness surface.

## Premises and conventions

Repeated indices are summed over the three Cartesian directions. The displacement is $\mathbf u(\mathbf r,t)$, a dot is a time derivative, and $\partial_i=\partial/\partial r_i$. The wavelength is long compared with the lattice spacing, so that the crystal is treated as a continuum. The stress is linear in the strain and depends on nothing else:
$$\sigma_{ij}=C_{ijkl}\,\partial_l u_k,\qquad \rho\ddot u_j=\partial_i\sigma_{ij}. \tag{4}$$

The constants are real and have the symmetries
$$C_{ijkl}=C_{jikl}=C_{ijlk}=C_{klij}. \tag{5}$$

The strain energy is positive for every non-zero strain, which makes $v^2$ positive. There are no body forces.

The plane wave is
$$\mathbf u=A\,\mathbf e\cos\varphi,\qquad \varphi=\mathbf q\cdot\mathbf r-\omega t,\qquad \mathbf q=q\,\mathbf n,\qquad v=\omega/q, \tag{6}$$
with $\omega>0$ and $q>0$. Inserting it into (4) gives the Christoffel equation
$$\Gamma_{jk}(\mathbf q)\,e_k=\rho\omega^2e_j,\qquad \Gamma_{jk}(\mathbf q)=C_{ijkl}\,q_iq_l. \tag{7}$$

The matrix $\Gamma$ is symmetric. By (5), $C_{ikjl}=C_{jlik}=C_{ljki}$, so that $\Gamma_{kj}=C_{ljki}q_iq_l$, and exchanging the names $i$ and $l$ turns this into $\Gamma_{jk}$.

## Proof

### Step 1: energy balance

The energy density is the sum of the kinetic and the strain energy,
$$W=\tfrac12\rho\,\dot u_j\dot u_j+\tfrac12C_{ijkl}\,(\partial_iu_j)(\partial_lu_k). \tag{8}$$

In its time derivative the two terms that come from the strain energy are equal by (5), hence
$$\dot W=\rho\,\dot u_j\ddot u_j+\sigma_{ij}\,\partial_i\dot u_j
=\dot u_j\,\partial_i\sigma_{ij}+\sigma_{ij}\,\partial_i\dot u_j
=\partial_i(\sigma_{ij}\dot u_j). \tag{9}$$

This is the continuity equation $\dot W+\partial_iP_i=0$ with the elastic Poynting vector
$$P_i=-\sigma_{ij}\dot u_j. \tag{10}$$

It is the mechanical power that the stress transmits through unit area normal to direction $i$.

### Step 2: the energy velocity of a plane wave

From (6),
$$\dot u_j=\omega A\,e_j\sin\varphi,\qquad \partial_lu_k=-q_lA\,e_k\sin\varphi. \tag{11}$$

The flux (10) becomes
$$P_i=\omega A^2\,C_{ijkl}\,e_je_kq_l\,\sin^2\varphi. \tag{12}$$

The kinetic energy density is $\tfrac12\rho\omega^2A^2\sin^2\varphi$. The strain energy density is $\tfrac12A^2e_j\Gamma_{jk}e_k\sin^2\varphi$, and (7) with $e_je_j=1$ makes it equal to the kinetic one. Therefore
$$W=\rho\omega^2A^2\sin^2\varphi. \tag{13}$$

The average of $\sin^2\varphi$ over a period is $\tfrac12$ in both (12) and (13), and it cancels in the quotient:
$$\frac{\langle P_i\rangle}{\langle W\rangle}=\frac{C_{ijkl}\,e_je_kq_l}{\rho\omega}=\frac{C_{ijkl}\,e_je_kn_l}{\rho v}. \tag{14}$$

### Step 3: the group velocity

Multiplying (7) by $e_j$ gives $\rho\omega^2=e_j\Gamma_{jk}e_k$. A non-degenerate eigenvalue of a symmetric matrix that depends smoothly on $\mathbf q$ is itself smooth, and its normalised eigenvector can be chosen smooth. Differentiation with respect to $q_m$ is therefore allowed:
$$2\rho\omega\frac{\partial\omega}{\partial q_m}
=2\,\frac{\partial e_j}{\partial q_m}\Gamma_{jk}e_k+e_je_k\frac{\partial\Gamma_{jk}}{\partial q_m}. \tag{15}$$

The first term on the right equals $2\rho\omega^2e_j\,\partial e_j/\partial q_m=\rho\omega^2\,\partial(e_je_j)/\partial q_m$, which vanishes because $e_je_j=1$. In the second term,
$$e_je_k\frac{\partial\Gamma_{jk}}{\partial q_m}=C_{mjkl}\,e_je_kq_l+C_{ijkm}\,e_je_kq_i. \tag{16}$$

By (5), $C_{ijkm}=C_{kmij}=C_{mkji}$. Exchanging the names $j$ and $k$ and writing $l$ for $i$ shows that the last sum in (16) equals the one before it. Hence
$$\frac{\partial\omega}{\partial q_m}=\frac{C_{mjkl}\,e_je_kq_l}{\rho\omega}. \tag{17}$$

This is (14), and (1) is proved.

The vector also gives the motion of a wave packet. Let the packet contain wave vectors in a narrow range about $\mathbf q_0$, with $\omega$ expanded to first order there and $\mathbf e$ held constant. With $\omega_0=\omega(\mathbf q_0)$ and spectral amplitude $a(\mathbf q)$, the displacement is the real part of
$$\mathbf e\,e^{i(\mathbf q_0\cdot\mathbf r-\omega_0t)}\int a(\mathbf q)\,e^{i(\mathbf q-\mathbf q_0)\cdot(\mathbf r-\mathbf Vt)}\,d^3q. \tag{18}$$

The integral depends on $\mathbf r-\mathbf Vt$ alone, so the envelope moves with $\mathbf V$.

### Step 4: the normal of the slowness surface

The matrix $\Gamma(\mathbf q)$ is quadratic in $\mathbf q$, so $\omega(\lambda\mathbf q)=\lambda\,\omega(\mathbf q)$ for $\lambda>0$. The slowness vector is $\mathbf s=\mathbf n/v=\mathbf q/\omega$, and therefore
$$\omega(\mathbf s)=1. \tag{19}$$

The slowness surface of the branch is thus a level surface of the function $\omega$. The gradient of a function of degree one has degree zero, so it has the same value at $\mathbf s$ as at $\mathbf q$, namely $\mathbf V$. Euler's theorem for homogeneous functions gives $\mathbf q\cdot\mathbf V=\omega$, or after division by $\omega$
$$\mathbf s\cdot\mathbf V=1. \tag{20}$$

The gradient is therefore non-zero, and a non-zero gradient is normal to the level surface. Multiplying (20) by $v$ gives (2).

### Step 5: mirror planes

Let the plane $z=0$ be a mirror plane of the elastic constants. The reflection leaves the set of frequencies unchanged. Near a non-degenerate frequency there is one branch, so this branch obeys $\omega(q_x,q_y,q_z)=\omega(q_x,q_y,-q_z)$ close to $q_z=0$. A differentiable even function has zero slope at the origin, hence $V_z=0$.

In the plane, $\omega=q\,v(\theta)$. With $\mathbf t$ the unit vector of increasing $\theta$, the gradient in polar coordinates is
$$\mathbf V=\frac{\partial\omega}{\partial q}\,\mathbf n+\frac1q\frac{\partial\omega}{\partial\theta}\,\mathbf t=v\,\mathbf n+\frac{dv}{d\theta}\,\mathbf t. \tag{21}$$

The squared length and the ratio of the two components are the two relations (3).

### Step 6: polar reciprocity

Describe a smooth piece of the slowness surface by two parameters $\alpha_1,\alpha_2$, and write $\partial_a$ for $\partial/\partial\alpha_a$. Since $\mathbf V$ is normal to the surface, $\mathbf V\cdot\partial_a\mathbf s=0$. Differentiating (20) then leaves
$$\mathbf s\cdot\partial_a\mathbf V=0. \tag{22}$$

Where $\partial_1\mathbf V$ and $\partial_2\mathbf V$ are linearly independent, they span the tangent plane of the wave surface, and $\mathbf s$ is its normal. The tangent planes of the two surfaces are therefore

- at $\mathbf s$ on the slowness surface: all $\mathbf x$ with $\mathbf V\cdot\mathbf x=1$;
- at $\mathbf V$ on the wave surface: all $\mathbf y$ with $\mathbf s\cdot\mathbf y=1$.

Each tangent plane is the polar plane of the corresponding point on the other surface, which is the definition of polar reciprocal surfaces. The second plane lies at the distance $1/|\mathbf s|=v$ from the origin.

In a mirror plane $d\mathbf n/d\theta=\mathbf t$ and $d\mathbf t/d\theta=-\mathbf n$, and (21) gives
$$\frac{d\mathbf V}{d\theta}=\left(v+\frac{d^2v}{d\theta^2}\right)\mathbf t. \tag{23}$$

The section of the wave surface has the tangent $\mathbf t$, perpendicular to $\mathbf n$, wherever the bracket is non-zero.

### Step 7: arrival times

Let $\mathbf R=t\mathbf V$ with $t>0$ be fixed. By (20), $\mathbf s\cdot\mathbf R=t$. A tangential displacement on the slowness surface changes this product by $\mathbf R\cdot\partial_a\mathbf s=t\,\mathbf V\cdot\partial_a\mathbf s=0$, so the value is stationary. This completes the proof.

## The cube plane of a cubic crystal

Let $\mathbf n=(\cos\theta,\sin\theta,0)$ in the cube axes, and use the contracted constants $C_{11}$, $C_{12}$ and $C_{44}$. The matrix $\Gamma/q^2$ is
$$\begin{pmatrix}
C_{11}\cos^2\theta+C_{44}\sin^2\theta&(C_{12}+C_{44})\sin\theta\cos\theta&0\\
(C_{12}+C_{44})\sin\theta\cos\theta&C_{44}\cos^2\theta+C_{11}\sin^2\theta&0\\
0&0&C_{44}\end{pmatrix}. \tag{24}$$

One eigenvalue is $\rho v_0^2=C_{44}$, with polarisation along $[001]$. Define
$$a=\frac{C_{11}-C_{44}}{C_{11}+C_{44}},\qquad b=\frac{C_{12}+C_{44}}{C_{11}+C_{44}},\qquad g=\sqrt{a^2\cos^22\theta+b^2\sin^22\theta}. \tag{25}$$

The upper block of (24) has the mean diagonal element $\tfrac12(C_{11}+C_{44})$. Half the difference of its diagonal elements is $\tfrac12(C_{11}-C_{44})\cos2\theta$, and its off-diagonal element is $\tfrac12(C_{12}+C_{44})\sin2\theta$. Its eigenvalues are therefore
$$\rho v_\pm^2=\tfrac12(C_{11}+C_{44})(1\pm g). \tag{26}$$

From (25), $g\,dg/d\theta=(b^2-a^2)\sin4\theta$. The logarithmic derivative of (26) is $2v_\pm'/v_\pm=\pm g'/(1\pm g)$, where the prime denotes $d/d\theta$. With (3),
$$\tan\psi_\pm=\pm\frac{(b^2-a^2)\sin4\theta}{2g(1\pm g)}. \tag{27}$$

For the branch polarised along $[001]$, $v_0$ does not depend on $\theta$, and $\psi=0$.

If $0<a<b$ and $0<\theta<\pi/2$, then $g>a$. Equation (26) then gives $\rho v_+^2>C_{11}>C_{44}>\rho v_-^2$, so the three branches are non-degenerate and the results above apply to each.

## Numerical illustration: heat-pulse arrival times in silicon

A silicon plate of thickness 3 mm has its faces normal to $[100]$. A point heater on one face releases a short heat pulse. A point detector sits on the opposite face, displaced by 1 mm along $[010]$ from the point facing the heater. The phonons are taken to cross the plate without scattering and to obey the long-wavelength premises above.

The compiled elastic constants (Oses 2018) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. The density is an assumed model parameter, $\rho=$ 2300 kg/m³. The velocities and times below are thus those of the model, whereas the angles follow from the elastic constants and the geometry, because $\rho$ does not occur in (27).

The path has the length $R=$ 3.16 mm and makes the angle $\chi=$ 18.4° with $[100]$. Equation (25) gives $a=$ 0.351 and $b=$ 0.585, so $0<a<b$ holds.

Energy reaches the detector if $\mathbf V$, and not $\mathbf n$, points along the path. For wave normals in the cube plane the condition is
$$\theta+\psi(\theta)=\chi. \tag{28}$$

For each in-plane polarised branch a root between $\theta=0$ and $\theta=\pi/4$ is taken. Then $v$ follows from (26), $V=v\sqrt{1+\tan^2\psi}$ from (3), and $t=R/V$.

| Branch | $\theta$ (°) | $\psi$ (°) | $v$ (km/s) | $V$ (km/s) | $t$ (ns) |
|---|---|---|---|---|---|
| $v_+$, in-plane | 10.7 | 7.78 | 8.61 | 8.69 | 364 |
| $v_0$, along $[001]$ | 18.4 | 0 | 5.88 | 5.88 | 538 |
| $v_-$, in-plane | 34.7 | −16.3 | 4.83 | 5.04 | 628 |

For the $v_-$ branch, a wave normal placed along the path would have the phase velocity 5.42 km/s. Dividing $R$ by it gives 584 ns, which is 44.0 ns earlier than the energy arrival in the table. The pulse on this branch arrives at 628 ns, carried by waves whose normal is inclined to the path by 16.3°.